# Drag on a Slow Ion in a Degenerate Electron Gas: a program that tests the result

```python
# Result under test: a heavy ion in a zero-temperature electron gas, with a
# transport cross section independent of relative speed, feels the drag
#   S = n m vF sigma v * (1 + 2 x^2/5 - x^4/35),   x = v/vF <= 1.
# n: electron density, m: electron mass, vF: Fermi speed, v: ion speed,
# sigma: transport cross section. Speeds in the tests are in units of vF.
# w: electron speed, u: relative speed, mu: cosine between w and v.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def factor(x):
    return 1 + 2 * x**2 / 5 - x**4 / 35


def cube_mean_formula(x):
    return 0.5 + 1.5 * x**2 + 0.3 * x**4 - x**6 / 70


MU, MU_WEIGHT = np.polynomial.legendre.leggauss(400)
NODE, NODE_WEIGHT = np.polynomial.legendre.leggauss(120)


def sphere_mean(x, integrand):
    """Average integrand(u, component of v-w along v) over the Fermi sphere."""
    split = min(x, 1.0)
    total = 0.0
    for low, high in ((0.0, split), (split, 1.0)):
        if high <= low:
            continue
        w = (0.5 * (high - low) * NODE + 0.5 * (high + low))[:, None]
        weight = 0.5 * (high - low) * NODE_WEIGHT
        u = np.sqrt((x - w)**2 + 2 * x * w * (1 - MU))
        values = integrand(u, x - w * MU) * w**2
        total += 1.5 * weight @ values @ MU_WEIGHT
    return total


def drag_factor(x, power=0):
    """Drag / linear drag from the definition, for sigma varying as u**power."""
    return sphere_mean(x, lambda u, along: u**(1 + power) * along) / x


# Direct integration against the polynomial, from x = 0.05 up to the limit x = 1.
for x in (0.05, 0.3, 0.6, 0.9, 1.0):
    assert abs(drag_factor(x) - factor(x)) < 1e-5

# Direction average of |v-w|^3, for the ion slower and faster than the electron.
for x, w in ((0.4, 0.9), (0.9, 0.4)):
    numeric = quad(lambda c: 0.5 * (x*x + w*w - 2*x*w*c)**1.5, -1, 1)[0]
    a, b = max(x, w), min(x, w)
    assert abs(numeric - (a**3 + 2*a*b**2 + b**4 / (5*a))) < 1e-9

# Sphere average of the cube, and drag as one third of its derivative.
def cube_mean(x):
    return sphere_mean(x, lambda u, along: u**3)


for x in (0.3, 0.7):
    assert abs(cube_mean(x) - cube_mean_formula(x)) < 1e-6
    step = 1e-3
    slope = (cube_mean(x + step) - cube_mean(x - step)) / (2 * step)
    assert abs(slope / 3 - x * drag_factor(x)) < 1e-5

# Above the Fermi speed another law holds and the polynomial fails.
for x in (1.5, 2.0):
    assert abs(drag_factor(x) - (x + 2/(5*x) - 1/(35*x**3))) < 1e-5
assert abs(drag_factor(2.0) - factor(2.0)) > 0.01

# Other speed dependences of the transport cross section.
for x in (0.3, 0.7):
    assert abs(drag_factor(x, -1) - 1) < 1e-8
    # the integrand changes rapidly near u = 0, hence the looser tolerance
    assert abs(drag_factor(x, -2) - (1 - x**2 / 5)) < 3e-4

# Worked example: oxygen ion in a free-electron metal of aluminium type.
density = 0.18          # conduction electrons per cubic angstrom
sigma = 10.0            # square angstrom
ion_energy = 80000.0    # eV
ion_mass, atom_mass = 16.0, 27.0   # atomic mass units, rounded
ion_charge, atom_charge = 8, 13
electrons_per_atom = 3
temperature = 700.0     # K

eV, m_e, hbar = const.e, const.m_e, const.hbar
mass_ratio = m_e / (ion_mass * const.atomic_mass)
k_fermi = (3 * np.pi**2 * density)**(1/3)          # 1/angstrom
v_fermi = hbar * k_fermi * 1e10 / m_e              # m/s
fermi_energy = 0.5 * m_e * v_fermi**2 / eV
v_ion = np.sqrt(2 * ion_energy * eV / (ion_mass * const.atomic_mass))
x_ion = v_ion / v_fermi
assert 0 < x_ion < 1
linear_drag = density*1e30 * m_e * v_fermi * v_ion * sigma*1e-20 / eV * 1e-10
same_speed_energy = ion_energy * mass_ratio
energy_form = 2 * density * sigma * np.sqrt(fermi_energy * same_speed_energy)
assert abs(linear_drag / energy_form - 1) < 1e-10
drag = linear_drag * factor(x_ion)

# Monte Carlo with anisotropic scattering and explicit Pauli blocking.
# Angular density (1 + g cos(chi))/2, so transport/total = 1 - g/3.
rng = np.random.default_rng(12345)
count, g = 2_000_000, 0.6
w = rng.random(count)**(1/3)
w_along = w * rng.uniform(-1, 1, count)
u_along = w_along - x_ion
u = np.sqrt(w**2 + x_ion**2 - 2 * x_ion * w_along)
cos_in = np.clip(u_along / u, -1, 1)
r = rng.random(count)
cos_chi = np.clip((-1 + np.sqrt(1 - g * (2 - g - 4*r))) / g, -1, 1)
azimuth = rng.uniform(0, 2 * np.pi, count)
cos_out = (cos_chi * cos_in + np.sqrt(1 - cos_chi**2)
           * np.sqrt(1 - cos_in**2) * np.cos(azimuth))
u_out_along = u * cos_out
final_speed_squared = x_ion**2 + u**2 + 2 * x_ion * u_out_along
allowed = final_speed_squared > 1
sample = u * (u_out_along - u_along) / ((1 - g/3) * x_ion)
results = []
for values in (sample, sample * allowed):
    mean, error = values.mean(), values.std() / np.sqrt(count)
    assert error < 0.004 and abs(mean - factor(x_ion)) < 5 * error
    results.append((mean, error))
allowed_share = np.sum(u * allowed) / np.sum(u)
assert allowed_share < 0.9      # blocking really acts in this test
gain = x_ion * (u_out_along - u_along)             # units m vF^2
gain_limit = 2 * x_ion * (1 + x_ion)
assert 0.85 * gain_limit < gain.max() <= gain_limit + 1e-12
max_transfer = 2 * fermi_energy * gain_limit

# Thermal change of the linear drag at fixed density and constant sigma:
# it follows the mean speed.
t = const.k * temperature / eV / fermi_energy
speed = np.linspace(0, 1.3, 40001)
h = speed[1] - speed[0]


def thermal_moment(chemical, power):
    return h * np.sum(speed**power * expit(-(speed**2 - chemical) / t))


chemical = brentq(lambda c: thermal_moment(c, 2) - 1/3, 0.9, 1.1, xtol=1e-14)
thermal_change = 4 * thermal_moment(chemical, 3) - 1
assert abs(thermal_change / (np.pi**2 * t**2 / 6) - 1) < 0.02

# Nuclear stopping: classical scattering, exponentially screened Coulomb potential.
# Other common screening choices shift the result by several percent.
coulomb = ion_charge * atom_charge * eV / (4*np.pi*const.epsilon_0) * 1e10
bohr = const.physical_constants["Bohr radius"][0] * 1e10
screening = ((9*np.pi**2/128)**(1/3) * bohr
             / np.sqrt(ion_charge**(2/3) + atom_charge**(2/3)))
center_energy = ion_energy * atom_mass / (ion_mass + atom_mass)
max_recoil = 4*ion_mass*atom_mass / (ion_mass + atom_mass)**2 * ion_energy
half_distance = coulomb / (2 * center_energy)
y, y_weight = 0.5 * (NODE + 1), 0.5 * NODE_WEIGHT


def deflection(b):
    def radial(r):
        return 1 - coulomb*np.exp(-r/screening)/(r*center_energy) - (b/r)**2
    upper = 1.001 * (half_distance + np.hypot(half_distance, b))
    nearest = brentq(radial, 0.999 * b, upper, xtol=1e-15)
    s = 1 - y**2                                   # nearest distance / r
    return np.pi - 2*b/nearest * np.sum(y_weight*2*y/np.sqrt(radial(nearest/s)))


log_b = np.linspace(np.log(1e-4 * screening), np.log(15 * screening), 300)
impact = np.exp(log_b)
recoil = np.array([max_recoil * np.sin(deflection(b)/2)**2 for b in impact])
ring = 2 * np.pi * impact**2 * recoil
atom_density = density / electrons_per_atom
nuclear = atom_density * np.sum(0.5*(ring[1:] + ring[:-1]) * np.diff(log_b))
cutoff_nuclear = (atom_density * np.pi * half_distance**2 * max_recoil
                  * np.log(1 + (screening / half_distance)**2))
assert 0.6 < nuclear / cutoff_nuclear < 1.4       # a cutoff is only an estimate

print("INPUTS (round model values)")
print(f"electron density = {density:.2f} 1/angstrom^3")
print(f"transport cross section = {sigma:.1f} angstrom^2")
print(f"oxygen ion energy = {ion_energy:.0f} eV")
print(f"ion mass, target atom mass = {ion_mass:.0f}, {atom_mass:.0f} u")
print(f"ion and target atomic numbers = {ion_charge}, {atom_charge}")
print(f"conduction electrons per atom = {electrons_per_atom}")
print("DRAG")
print(f"Fermi wave number = {k_fermi:.4f} 1/angstrom")
print(f"Fermi energy = {fermi_energy:.3f} eV")
print(f"electron energy at ion speed = {same_speed_energy:.4f} eV")
print(f"x = v/vF = {x_ion:.4f} (no unit)")
print(f"term 2x^2/5 = {2*x_ion**2/5:.5f} (no unit)")
print(f"term -x^4/35 = {-x_ion**4/35:.5f} (no unit)")
print(f"drag factor, formula = {factor(x_ion):.5f} (no unit)")
print(f"drag factor, direct integral = {drag_factor(x_ion):.5f} (no unit)")
print(f"linear drag = {linear_drag:.3f} eV/angstrom")
print(f"corrected drag = {drag:.3f} eV/angstrom = {10*drag:.2f} eV/nm")
print("FACTOR AT OTHER SPEEDS: x, direct integral, polynomial (no unit)")
for x in (0.2, 0.5, 0.8, 1.0, 2.0):
    print(f"{x:.1f}  {drag_factor(x):.5f}  {factor(x):.5f}")
print("PAULI BLOCKING, Monte Carlo drag factor (no unit)")
for name, (mean, error) in zip(("without blocking", "with blocking"), results):
    print(f"{name} = {mean:.4f}, standard error {error:.4f}")
print(f"share of collisions allowed = {allowed_share:.3f} (no unit)")
print("NEGLECTED EFFECTS")
print(f"factor if sigma ~ 1/u = {drag_factor(x_ion, -1):.4f} (no unit)")
print(f"factor if sigma ~ 1/u^2 = {1-x_ion**2/5:.4f} (no unit)")
print(f"drag if sigma ~ 1/u^2 = {linear_drag*(1-x_ion**2/5):.3f} eV/angstrom")
print(f"target temperature = {temperature:.0f} K")
print(f"relative thermal change of linear drag = {thermal_change:.2e} (no unit)")
print(f"electron/ion mass ratio = {mass_ratio:.2e} (no unit)")
print(f"largest energy to one electron = {max_transfer:.1f} eV")
print(f"nuclear screening length = {screening:.4f} angstrom")
print(f"nuclear stopping, scattering = {nuclear:.1f} eV/angstrom")
print(f"nuclear stopping, cutoff = {cutoff_nuclear:.1f} eV/angstrom")
print(f"nuclear/electronic stopping = {nuclear/drag:.2f} (no unit)")
print("success")
```

Printed output:

```
INPUTS (round model values)
electron density = 0.18 1/angstrom^3
transport cross section = 10.0 angstrom^2
oxygen ion energy = 80000 eV
ion mass, target atom mass = 16, 27 u
ion and target atomic numbers = 8, 13
conduction electrons per atom = 3
DRAG
Fermi wave number = 1.7468 1/angstrom
Fermi energy = 11.625 eV
electron energy at ion speed = 2.7429 eV
x = v/vF = 0.4857 (no unit)
term 2x^2/5 = 0.09438 (no unit)
term -x^4/35 = -0.00159 (no unit)
drag factor, formula = 1.09279 (no unit)
drag factor, direct integral = 1.09279 (no unit)
linear drag = 20.328 eV/angstrom
corrected drag = 22.215 eV/angstrom = 222.15 eV/nm
FACTOR AT OTHER SPEEDS: x, direct integral, polynomial (no unit)
0.2  1.01595  1.01595
0.5  1.09821  1.09821
0.8  1.24430  1.24430
1.0  1.37143  1.37143
2.0  2.19643  2.14286
PAULI BLOCKING, Monte Carlo drag factor (no unit)
without blocking = 1.0921, standard error 0.0013
with blocking = 1.0916, standard error 0.0012
share of collisions allowed = 0.500 (no unit)
NEGLECTED EFFECTS
factor if sigma ~ 1/u = 1.0000 (no unit)
factor if sigma ~ 1/u^2 = 0.9528 (no unit)
drag if sigma ~ 1/u^2 = 19.369 eV/angstrom
target temperature = 700 K
relative thermal change of linear drag = 4.43e-05 (no unit)
electron/ion mass ratio = 3.43e-05 (no unit)
largest energy to one electron = 33.6 eV
nuclear screening length = 0.1518 angstrom
nuclear stopping, scattering = 11.2 eV/angstrom
nuclear stopping, cutoff = 14.6 eV/angstrom
nuclear/electronic stopping = 0.51 (no unit)
success
```
